# Where dislocation strain balances the driving force on a straight surface step: verification in Python

```python
# Result under test: a straight surface step near a screw dislocation has zero
# net driving force at r0 = b*sqrt(G*Omega/(8*pi^2*dmu)).
# G: shear modulus (c44 for a hexagonal crystal with the line along c),
# b: Burgers vector, Omega: volume of a growth unit, dmu: driving force per unit.
# The solid fills z > 0; its surface z = 0 is free of traction.
# Lengths are in nm and energies in eV unless a label says otherwise.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

GPA = 1e9 * 1e-27 / const.e              # one GPa in eV/nm^3
SURFACE_UNIT = 1e-18 / const.e           # one J/m^2 in eV/nm^2


def elastic_field(c66):
    """Stress and energy density from the displacement, for b = c44 = 1."""
    x, y, z = sp.symbols("x y z", real=True)
    c12, c13, c33 = sp.Rational(12, 5), sp.Rational(21, 10), sp.Rational(21, 5)
    c11 = c12 + 2 * c66
    scale = sp.sqrt(c66)
    r2 = x**2 + y**2
    twist = (sp.sqrt(r2 + c66 * z**2) - scale * z) / (2 * sp.pi * scale * r2)
    u = [-y * twist, x * twist, sp.atan2(y, x) / (2 * sp.pi)]
    q = [x, y, z]
    e = [[(sp.diff(u[i], q[j]) + sp.diff(u[j], q[i])) / 2
          for j in range(3)] for i in range(3)]
    s = [[0] * 3 for _ in range(3)]
    s[0][0] = c11 * e[0][0] + c12 * e[1][1] + c13 * e[2][2]
    s[1][1] = c12 * e[0][0] + c11 * e[1][1] + c13 * e[2][2]
    s[2][2] = c13 * (e[0][0] + e[1][1]) + c33 * e[2][2]
    s[0][1] = s[1][0] = 2 * c66 * e[0][1]
    s[0][2] = s[2][0] = 2 * e[0][2]
    s[1][2] = s[2][1] = 2 * e[1][2]
    density = sum(s[i][j] * e[i][j] for i in range(3) for j in range(3)) / 2
    force = [sum(sp.diff(s[i][j], q[j]) for j in range(3)) for i in range(3)]
    traction = [s[i][2] for i in range(3)]
    return tuple(sp.lambdify(q, item, "numpy")
                 for item in (density, force, traction))


# Equilibrium, free surface and surface energy, with equal and unequal moduli.
fields = {}
for c66 in (sp.Integer(1), sp.Rational(9, 10), sp.Rational(3, 2)):
    density, force, traction = elastic_field(c66)
    fields[float(c66)] = density
    assert np.max(np.abs(force(0.7, 0.4, 0.5))) < 1e-11
    assert np.max(np.abs(traction(0.7, 0.4, 0.0))) < 1e-12
    bulk_formula = 1 / (8 * np.pi**2 * (0.7**2 + 0.4**2))
    assert abs(density(0.7, 0.4, 0.0) / bulk_formula - 1) < 1e-10
    assert abs(density(0.7, 0.4, 500.0) / bulk_formula - 1) < 1e-4
depth_ratio = fields[1.0](0.6, 0.8, 1.0) * 8 * np.pi**2


def relaxed_energy(height):
    """Minimum torsional energy with a ring ridge of given height at r = 1.

    Units: G = 1 and b = 2*pi. All outer surfaces are free.
    """
    radii = np.geomspace(0.03, 30.0, 131)
    depths = 0.2 * np.expm1(np.linspace(0, np.log1p(150.0), 101))
    r, z = np.meshgrid(radii, depths, indexing="ij")
    z = z - height * np.exp(-(np.log(r) / 0.3)**2) * np.exp(-z)
    index = np.arange(r.size).reshape(r.shape)
    cells = np.stack([index[:-1, :-1], index[1:, :-1],
                      index[1:, 1:], index[:-1, 1:]], axis=-1).reshape(-1, 4)
    rn, zn = r.ravel()[cells], z.ravel()[cells]
    stiffness = np.zeros((len(cells), 4, 4))
    load = np.zeros((len(cells), 4))
    constant = 0.0
    for p in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
        for t in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
            shape = np.array([(1-p)*(1-t), (1+p)*(1-t),
                              (1+p)*(1+t), (1-p)*(1+t)]) / 4
            dp = np.array([-(1-t), 1-t, 1+t, -(1+t)]) / 4
            dt = np.array([-(1-p), -(1+p), 1+p, 1-p]) / 4
            rp, rt, zp, zt = rn @ dp, rn @ dt, zn @ dp, zn @ dt
            det = rp * zt - rt * zp
            assert np.all(det > 0)
            dr = (np.outer(zt, dp) - np.outer(zp, dt)) / det[:, None]
            dz = (-np.outer(rt, dp) + np.outer(rp, dt)) / det[:, None]
            radius = rn @ shape
            weight = det * radius
            shear = dr - shape[None, :] / radius[:, None]
            stiffness += weight[:, None, None] * (
                shear[:, :, None] * shear[:, None, :]
                + dz[:, :, None] * dz[:, None, :])
            load += (weight / radius)[:, None] * dz
            constant += np.sum(weight / radius**2)
    rows = np.repeat(cells, 4, axis=1).ravel()
    columns = np.tile(cells, (1, 4)).ravel()
    matrix = coo_matrix((stiffness.ravel(), (rows, columns)),
                        shape=(r.size, r.size)).tocsc()
    vector = np.bincount(cells.ravel(), load.ravel(), minlength=r.size)
    # One fixed node removes the free rigid rotation.
    solution = spsolve(matrix[:-1, :-1], -vector[:-1])
    return np.pi * (constant + vector[:-1] @ solution)


# Example inputs; step height equals the Burgers vector.
G_gpa, b, omega, dmu = 50.0, 0.5, 0.02, 0.01
G = G_gpa * GPA
height = b
area = omega / height
r0 = b * np.sqrt(G * omega / (8 * np.pi**2 * dmu))


def unit_cost(radius):
    """Strain cost of one growth unit, from the differentiated displacement."""
    return omega * G * b**2 * fields[0.9](0.6 * radius, 0.8 * radius, 0.0)


root = brentq(lambda radius: dmu - unit_cost(radius), 0.3, 10.0)
assert abs(root / r0 - 1) < 1e-9
assert abs(r0 - 1.4) < 0.05
assert dmu - unit_cost(0.9 * r0) < 0 < dmu - unit_cost(1.1 * r0)

# Energy cost of adding material, against the surface energy density.
small = 0.01
numerical_slope = (relaxed_energy(small) - relaxed_energy(-small)) / (2 * small)
ridge_integral = quad(lambda s: np.exp(-(s / 0.3)**2), -3, 3)[0]
predicted_slope = np.pi * ridge_integral
slope_ratio = numerical_slope / predicted_slope
# Two per cent covers the mesh, the inner hole and the finite outer size.
assert abs(slope_ratio - 1) < 0.02
relative_height = height / r0
flat_energy = relaxed_energy(0.0)
add_ratio = ((relaxed_energy(relative_height) - flat_energy)
             / (relative_height * numerical_slope))
remove_ratio = ((flat_energy - relaxed_energy(-relative_height))
                / (relative_height * numerical_slope))


def ring_radius(line_energy):
    """Stopping radius of a ring step that closes on the core."""
    rho = line_energy * area / dmu
    return (-rho + np.sqrt(rho**2 + 4 * r0**2)) / 2


inner = b / 2


def ring_energy(radius, line_energy):
    """Energy of an unfilled ring, relative to filling down to r = b/2."""
    strain = quad(lambda s: unit_cost(s) * 2 * np.pi * s / area,
                  inner, radius)[0]
    return (2 * np.pi * line_energy * (radius - inner)
            + np.pi * dmu * (radius**2 - inner**2) / area - strain)


line_energies = (0.1, 0.5, 1.0)
for beta in line_energies:
    best = minimize_scalar(lambda s: ring_energy(s, beta),
                           bounds=(inner, 3.0), method="bounded",
                           options={"xatol": 1e-9})
    assert abs(best.x / ring_radius(beta) - 1) < 1e-4
ring_depth = -ring_energy(ring_radius(0.5), 0.5)

surface_energy = 1.0
hollow_radius = ring_radius(surface_energy * SURFACE_UNIT * height)
temperature = 900.0
thermal = const.k * temperature / const.e
zno_G, zno_b, zno_omega = 40.0, 0.52, 0.024
zno_r0 = zno_b * np.sqrt(zno_G * GPA * zno_omega / (8 * np.pi**2 * dmu))

print(f"Shear modulus G: {G_gpa:.0f} GPa")
print(f"Burgers vector and step height: {b:.2f} nm")
print(f"Growth-unit volume: {omega:.3f} nm^3")
print(f"Driving force: {dmu:.3f} eV per unit")
print(f"G times unit volume: {G * omega:.3f} eV")
print(f"Straight-step strain-balance radius r0: {r0:.3f} nm")
print(f"Same radius converted: {10 * r0:.2f} angstrom")
print(f"r0 from root search: {root:.3f} nm")
print(f"r0 / b: {r0 / b:.2f} (no unit)")
print(f"Shear strain b/(2 pi r0): {b / (2 * np.pi * r0):.4f} (no unit)")
for multiple in (0.5, 2.0, 3.0):
    net = 1 - unit_cost(multiple * r0) / dmu
    print(f"Net/full driving force at {multiple:.1f} r0: {net:.3f} (no unit)")
print(f"Energy density at depth r / bulk value: {depth_ratio:.3f} (no unit)")
print(f"Growth cost, finite element / formula: {slope_ratio:.4f} (no unit)")
print(f"Step height / r0: {relative_height:.3f} (no unit)")
print(f"Finite ridge cost / first-order cost: {add_ratio:.3f} (no unit)")
print(f"Finite groove release / first-order: {remove_ratio:.3f} (no unit)")
print(f"r0 scaled by ridge cost: {r0 * np.sqrt(add_ratio):.2f} nm")
print(f"r0 scaled by groove release: {r0 * np.sqrt(remove_ratio):.2f} nm")
print(f"Area per growth unit in the step layer: {area:.3f} nm^2")
for beta in line_energies:
    print(f"Rough step energy {beta:.1f} eV/nm: rho = "
          f"{beta * area / dmu:.2f} nm, ring radius = {ring_radius(beta):.2f} nm")
print(f"Inner cutoff for ring energy: {inner:.2f} nm")
print(f"Energy holding ring open at 0.5 eV/nm: {ring_depth:.2f} eV")
print(f"Rough surface energy: {surface_energy:.1f} J/m^2")
print(f"Hollow-core radius: {hollow_radius:.3f} nm")
print(f"Rough growth temperature: {temperature:.0f} K")
print(f"Thermal energy: {thermal:.4f} eV")
print(f"Supersaturation exp(dmu/kT)-1: {np.expm1(dmu / thermal):.3f} (no unit)")
print(f"r0 with modulus 10 percent lower: {r0 * np.sqrt(0.9):.3f} nm")
print(f"Rough ZnO inputs: {zno_G:.0f} GPa, {zno_b:.2f} nm, {zno_omega:.3f} nm^3")
print(f"r0 for rough ZnO inputs: {zno_r0:.2f} nm")
print("verified")
```

It prints:

```
Shear modulus G: 50 GPa
Burgers vector and step height: 0.50 nm
Growth-unit volume: 0.020 nm^3
Driving force: 0.010 eV per unit
G times unit volume: 6.242 eV
Straight-step strain-balance radius r0: 1.406 nm
Same radius converted: 14.06 angstrom
r0 from root search: 1.406 nm
r0 / b: 2.81 (no unit)
Shear strain b/(2 pi r0): 0.0566 (no unit)
Net/full driving force at 0.5 r0: -3.000 (no unit)
Net/full driving force at 2.0 r0: 0.750 (no unit)
Net/full driving force at 3.0 r0: 0.889 (no unit)
Energy density at depth r / bulk value: 0.515 (no unit)
Growth cost, finite element / formula: 0.9984 (no unit)
Step height / r0: 0.356 (no unit)
Finite ridge cost / first-order cost: 0.699 (no unit)
Finite groove release / first-order: 1.379 (no unit)
r0 scaled by ridge cost: 1.18 nm
r0 scaled by groove release: 1.65 nm
Area per growth unit in the step layer: 0.040 nm^2
Rough step energy 0.1 eV/nm: rho = 0.40 nm, ring radius = 1.22 nm
Rough step energy 0.5 eV/nm: rho = 2.00 nm, ring radius = 0.73 nm
Rough step energy 1.0 eV/nm: rho = 4.00 nm, ring radius = 0.44 nm
Inner cutoff for ring energy: 0.25 nm
Energy holding ring open at 0.5 eV/nm: 1.45 eV
Rough surface energy: 1.0 J/m^2
Hollow-core radius: 0.156 nm
Rough growth temperature: 900 K
Thermal energy: 0.0776 eV
Supersaturation exp(dmu/kT)-1: 0.138 (no unit)
r0 with modulus 10 percent lower: 1.334 nm
Rough ZnO inputs: 40 GPa, 0.52 nm, 0.024 nm^3
r0 for rough ZnO inputs: 1.43 nm
verified
```
